# PASADENA and ALTADENA spectra of an AX pair from parahydrogen: a numerical check

```python
# Result under test: spectra of an AX proton pair formed from parahydrogen.
#   H/h = -nuA*Iz - nuX*Sz + J*I.S (Hz), delta = nuA - nuX > 0, |J| << delta.
#   A pulse theta about y turns Iz into Iz*cos(theta) + Ix*sin(theta).
#   Signal = Tr[rho(t) (I_minus + S_minus)]; thermal lines are positive.
# PASADENA: amplitudes -/+ sin(2 theta)/8 at nu -/+ J/2 in both doublets.
# ALTADENA, s = sign(J): A lines sin(theta)*(s -/+ cos(theta))/4 at nuA -/+ J/2,
#                        X lines sin(theta)*(-s -/+ cos(theta))/4 at nuX -/+ J/2.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

half_x = np.array([[0, 1], [1, 0]], complex) / 2
half_y = np.array([[0, -1j], [1j, 0]]) / 2
half_z = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
IX, IY, IZ = [np.kron(m, one) for m in (half_x, half_y, half_z)]
SX, SY, SZ = [np.kron(one, m) for m in (half_x, half_y, half_z)]
UNIT = np.eye(4)
FLIP_FLOP = IX @ SX + IY @ SY
DETECT = IX + SX - 1j * (IY + SY)
singlet = np.array([0, 1, -1, 0], complex) / np.sqrt(2)   # aa, ab, ba, bb
rho_singlet = np.outer(singlet, singlet.conj())


def hamiltonian(nu_a, nu_x, j, full=True):
    h = -nu_a * IZ - nu_x * SZ + j * IZ @ SZ
    return h + j * FLIP_FLOP if full else h


def pulse(rho, degrees):
    u = expm(-1j * np.radians(degrees) * (IY + SY))
    return u @ rho @ u.conj().T


def spectral_lines(rho, h):
    """Frequencies (Hz) and amplitudes of all observable transitions."""
    energy, vec = np.linalg.eigh(h)
    r = vec.conj().T @ rho @ vec
    f = vec.conj().T @ DETECT @ vec
    found = [(energy[n] - energy[m], r[m, n] * f[n, m])
             for m in range(4) for n in range(4) if abs(f[n, m]) > 1e-8]
    found.sort(key=lambda item: item[0])
    return (np.array([a[0] for a in found]), np.array([a[1] for a in found]))


def dephase(rho, h):
    """Long-time average: keep only populations of the eigenstates."""
    _, vec = np.linalg.eigh(h)
    pops = np.diag(vec.conj().T @ rho @ vec)
    return vec @ np.diag(pops) @ vec.conj().T


def formula(kind, degrees, nu_a, nu_x, j):
    t = np.radians(degrees)
    s, c = np.sign(j), np.cos(t)
    freq = np.array([nu_x - j/2, nu_x + j/2, nu_a - j/2, nu_a + j/2])
    if kind == "PASADENA":
        amp = np.sin(2 * t) / 8 * np.array([-1, 1, -1, 1])
    else:
        amp = np.sin(t) / 4 * np.array([-s - c, -s + c, s - c, s + c])
    order = np.argsort(freq)
    return freq[order], amp[order]


# Model parameters
larmor = 400e6
temperature = 298.0
shift_ppm = 2.0
J = 7.0
nuX = 200.0
delta = shift_ppm * 1e-6 * larmor
nuA = nuX + delta
width = 1.0
window = 2.0
low_field = 50e-6
ramp_time = 3.0
gamma_mhz = const.physical_constants["proton gyromag. ratio in MHz/T"][0]
delta_low = shift_ppm * 1e-6 * gamma_mhz * 1e6 * low_field
H_full = hamiltonian(nuA, nuX, J)
H_weak = hamiltonian(nuA, nuX, J, full=False)

# Singlet operator form, and absence of signal before any evolution
assert np.allclose(rho_singlet, UNIT/4 - IZ @ SZ - FLIP_FLOP)
for angle in (20, 45, 90):
    assert np.max(abs(spectral_lines(pulse(rho_singlet, angle), H_full)[1])) < 1e-12

# Explicit average over molecules of different age, uniform reaction rate
energy, vec = np.linalg.eigh(H_full)
count = 20000
ages = (np.arange(count) + 0.5) * window / count
states = (np.exp(-2j*np.pi*np.outer(ages, energy)) * (vec.conj().T @ singlet)) @ vec.T
rho_aged = np.einsum("ti,tj->ij", states, states.conj()) / count
D = np.hypot(delta, J)
rho_formula = (UNIT/4 - IZ @ SZ + J*delta/(2*D**2)*(IZ - SZ)
               - (J/D)**2 * FLIP_FLOP)
age_residual = np.max(abs(rho_aged - rho_formula))
assert age_residual < 1 / (np.pi * D * window)
assert np.allclose(dephase(rho_singlet, H_full), rho_formula, atol=1e-10)


def transport(j, duration, steps=20000):
    """Propagate the singlet while the shift difference grows exponentially."""
    d = delta_low * (delta/delta_low) ** ((np.arange(steps) + 0.5) / steps)
    h = (-d[:, None, None]/2 * (IZ - SZ) + j * (IZ @ SZ + FLIP_FLOP))
    e, v = np.linalg.eigh(h)
    phase = np.exp(-2j * np.pi * e * duration / steps)
    u = np.einsum("tij,tj,tkj->tik", v, phase, v.conj())
    psi = singlet.copy()
    for step in u:
        psi = step @ psi
    return np.outer(psi, psi.conj())


rho_slow = transport(J, ramp_time)
rho_slow_neg = transport(-J, ramp_time)
rho_fast = transport(J, 1e-3)
p_slow, p_neg, p_fast = (rho_slow[1, 1].real, rho_slow_neg[2, 2].real,
                         rho_fast[1, 1].real)
assert p_slow > 0.999 and p_neg > 0.999
assert abs(p_fast - 0.5) < 0.03

# Weak-coupling spectra from matrices against the formulas
rho_pas = UNIT/4 - IZ @ SZ
rho_alt = UNIT/4 + (IZ - SZ)/2 - IZ @ SZ
angles = (10, 45, 60, 90)
table = {}
for kind, rho in (("PASADENA", rho_pas), ("ALTADENA", rho_alt)):
    for angle in angles:
        freq, amp = spectral_lines(pulse(rho, angle), H_weak)
        f_ref, a_ref = formula(kind, angle, nuA, nuX, J)
        assert np.allclose(freq, f_ref, atol=1e-8)
        assert np.allclose(amp, a_ref, atol=1e-10)
        table[kind, angle] = amp.real

# Full Hamiltonian with the explicitly prepared states: agreement to order J/delta
full_pas = spectral_lines(pulse(rho_aged, 45), H_full)[1]
full_alt = spectral_lines(pulse(rho_slow, 45), H_full)[1]
full_neg = spectral_lines(pulse(rho_slow_neg, 45), hamiltonian(nuA, nuX, -J))[1]
for amp, kind, j in ((full_pas, "PASADENA", J), (full_alt, "ALTADENA", J),
                     (full_neg, "ALTADENA", -J)):
    assert np.max(abs(amp - formula(kind, 45, nuA, nuX, j)[1])) < J / delta


def weak_coupling_error(d):
    h = hamiltonian(nuX + d, nuX, J)
    amp = spectral_lines(pulse(dephase(rho_singlet, h), 45), h)[1]
    return np.max(abs(amp - formula("PASADENA", 45, nuX + d, nuX, J)[1]))


error_1, error_10 = weak_coupling_error(delta), weak_coupling_error(10 * delta)
assert error_10 < 0.15 * error_1


def best_angle(rho, h):
    """Angle that maximises the highest-frequency line."""
    res = minimize_scalar(lambda a: -spectral_lines(pulse(rho, a), h)[1][-1].real,
                          bounds=(1, 89), method="bounded", options={"xatol": 1e-7})
    return res.x


best_pas, best_alt = best_angle(rho_pas, H_weak), best_angle(rho_alt, H_weak)
best_full = best_angle(dephase(rho_singlet, H_full), H_full)
assert abs(best_pas - 45) < 1e-3 and abs(best_alt - 60) < 1e-3
assert abs(best_full - 45) < 1

# Thermal reference from the Boltzmann operator
boltz = expm(const.h * larmor / (const.k * temperature) * (IZ + SZ))
boltz /= np.trace(boltz)
thermal = spectral_lines(pulse(boltz, 90), H_weak)[1].real
P = np.tanh(const.h * larmor / (2 * const.k * temperature))
assert np.allclose(thermal, P / 4, rtol=1e-6, atol=0)
gain_pas = table["PASADENA", 45][-1] / thermal[-1]
gain_alt = table["ALTADENA", 45][-1] / thermal[-1]
assert abs(gain_pas * 2 * P - 1) < 1e-6

# Incomplete para enrichment
para = 0.5
rho_mix = para * rho_singlet + (1 - para) / 3 * (UNIT - rho_singlet)
mixed = spectral_lines(pulse(dephase(rho_mix, H_full), 45), H_full)[1]
pure = spectral_lines(pulse(dephase(rho_singlet, H_full), 45), H_full)[1]
scale = (mixed[-1] / pure[-1]).real
assert np.allclose(mixed, (4*para - 1)/3 * pure, atol=1e-12)

# Free induction decay by repeated propagation, then a Fourier integral
decay = np.pi * width
dt, points = 2.5e-4, 16384
times = dt * np.arange(points)
step = expm(-2j * np.pi * H_weak * dt)
heights = {}
for kind, rho0 in (("PASADENA", rho_pas), ("ALTADENA", rho_alt)):
    rho = pulse(rho0, 45)
    fid = np.empty(points, complex)
    for k in range(points):
        fid[k] = np.sum(rho * DETECT.T)
        rho = step @ rho @ step.conj().T
    fid *= np.exp(-decay * times)
    fid[0] /= 2
    freq, amp = formula(kind, 45, nuA, nuX, J)
    height = np.array([(decay*dt*np.sum(fid*np.exp(-2j*np.pi*f*times))).real
                       for f in freq])
    lorentz = np.array([np.sum(amp*decay/(decay + 2j*np.pi*(f - freq))).real
                        for f in freq])
    assert np.allclose(height, lorentz, atol=1e-4)
    heights[kind] = height


def row(values, digits=4):
    return "  ".join(f"{v:+.{digits}f}" for v in np.real(values))


print(f"Proton Larmor frequency: {larmor/1e6:.0f} MHz")
print(f"Temperature: {temperature:.0f} K")
print(f"Shift difference: {shift_ppm:.1f} ppm")
print(f"delta at high field: {delta:.1f} Hz")
print(f"J: {J:.1f} Hz;  J/delta: {J/delta:.5f}")
print(f"Offsets nuA, nuX: {nuA:.1f}, {nuX:.1f} Hz")
print(f"Low field: {low_field*1e6:.0f} microtesla")
print(f"delta at low field: {delta_low:.5f} Hz")
print(f"Reaction window: {window:.1f} s;  ramp time: {ramp_time:.1f} s")
print(f"Largest deviation of age-averaged rho from formula: {age_residual:.2e}")
print(f"Bound 1/(pi D T): {1/(np.pi*D*window):.2e}")
print(f"In-phase coefficient J delta/(2 D^2): {J*delta/(2*D**2):.5f}")
print(f"Slow ramp, J>0, population of alpha-beta: {p_slow:.6f}")
print(f"Slow ramp, J<0, population of beta-alpha: {p_neg:.6f}")
print(f"1 ms ramp, J>0, population of alpha-beta: {p_fast:.4f}")
print("Line frequencies, low to high (Hz):", row(formula("PASADENA", 45, nuA, nuX, J)[0], 1))
print("Amplitudes below: same line order, dimensionless")
for kind in ("PASADENA", "ALTADENA"):
    for angle in angles:
        print(f"{kind} weak coupling, {angle} deg: {row(table[kind, angle])}")
print("PASADENA full H, age average, 45 deg:", row(full_pas))
print("ALTADENA full H, slow ramp, 45 deg:", row(full_alt))
print("ALTADENA full H, slow ramp, J<0, 45 deg:", row(full_neg))
print(f"Largest PASADENA weak-coupling error at delta, forty-five degree pulse: {error_1:.2e}")
print(f"Same error at 10 delta: {error_10:.2e}")
print(f"Best angle, PASADENA weak coupling: {best_pas:.3f} deg")
print(f"Best angle, PASADENA full H, top line: {best_full:.3f} deg")
print(f"Best angle, ALTADENA strong line: {best_alt:.3f} deg")
print(f"Thermal polarisation P: {P:.4e}")
print(f"Thermal line amplitude at 90 deg: {thermal[-1]:.4e}")
print(f"PASADENA gain per line, 45 deg vs thermal 90 deg: {gain_pas:.0f}")
print(f"ALTADENA gain, strong line, 45 deg vs thermal 90 deg: {gain_alt:.0f}")
print(f"Para fraction {para:.2f}: signal scale {scale:.4f}")
print(f"PASADENA gain at that para fraction: {gain_pas*scale:.0f}")
print(f"Linewidth (full width at half height): {width:.1f} Hz")
print("Heights relative to an isolated unit line, 45 deg:")
print("PASADENA:", row(heights["PASADENA"]))
print("ALTADENA:", row(heights["ALTADENA"]))
print("checks complete")
```

Output:

```
Proton Larmor frequency: 400 MHz
Temperature: 298 K
Shift difference: 2.0 ppm
delta at high field: 800.0 Hz
J: 7.0 Hz;  J/delta: 0.00875
Offsets nuA, nuX: 1000.0, 200.0 Hz
Low field: 50 microtesla
delta at low field: 0.00426 Hz
Reaction window: 2.0 s;  ramp time: 3.0 s
Largest deviation of age-averaged rho from formula: 1.92e-05
Bound 1/(pi D T): 1.99e-04
In-phase coefficient J delta/(2 D^2): 0.00437
Slow ramp, J>0, population of alpha-beta: 0.999979
Slow ramp, J<0, population of beta-alpha: 0.999979
1 ms ramp, J>0, population of alpha-beta: 0.5007
Line frequencies, low to high (Hz): +196.5  +203.5  +996.5  +1003.5
Amplitudes below: same line order, dimensionless
PASADENA weak coupling, 10 deg: -0.0428  +0.0428  -0.0428  +0.0428
PASADENA weak coupling, 45 deg: -0.1250  +0.1250  -0.1250  +0.1250
PASADENA weak coupling, 60 deg: -0.1083  +0.1083  -0.1083  +0.1083
PASADENA weak coupling, 90 deg: +0.0000  -0.0000  +0.0000  +0.0000
ALTADENA weak coupling, 10 deg: -0.0862  -0.0007  +0.0007  +0.0862
ALTADENA weak coupling, 45 deg: -0.3018  -0.0518  +0.0518  +0.3018
ALTADENA weak coupling, 60 deg: -0.3248  -0.1083  +0.1083  +0.3248
ALTADENA weak coupling, 90 deg: -0.2500  -0.2500  +0.2500  +0.2500
PASADENA full H, age average, 45 deg: -0.1254  +0.1245  -0.1245  +0.1254
ALTADENA full H, slow ramp, 45 deg: -0.2995  -0.0518  +0.0518  +0.2995
ALTADENA full H, slow ramp, J<0, 45 deg: +0.2995  +0.0518  -0.0518  -0.2995
Largest PASADENA weak-coupling error at delta, forty-five degree pulse: 4.63e-04
Same error at 10 delta: 4.54e-05
Best angle, PASADENA weak coupling: 45.000 deg
Best angle, PASADENA full H, top line: 45.178 deg
Best angle, ALTADENA strong line: 60.000 deg
Thermal polarisation P: 3.2210e-05
Thermal line amplitude at 90 deg: 8.0524e-06
PASADENA gain per line, 45 deg vs thermal 90 deg: 15523
ALTADENA gain, strong line, 45 deg vs thermal 90 deg: 37477
Para fraction 0.50: signal scale 0.3333
PASADENA gain at that para fraction: 5174
Linewidth (full width at half height): 1.0 Hz
Heights relative to an isolated unit line, 45 deg:
PASADENA: -0.1244  +0.1244  -0.1244  +0.1244
ALTADENA: -0.3020  -0.0533  +0.0533  +0.3020
checks complete
```
